Does an affinity-rule match prove a dipole-free Si/SiO₂ interface?

**The argument under review**

An author measures the electron affinities of silicon and of SiO₂ at free surfaces and finds 4.02 and 0.97 eV. Internal photoemission on a junction of the two gives a conduction-band barrier of 3.05 eV. The author writes: "The barrier equals the difference of the affinities. The bands therefore line up without any potential step at the interface, and no charge was transferred when the bond was made."

The numbers are those of a model described below. The arithmetic is correct: 4.02 − 0.97 = 3.05. The question is whether the two conclusions follow from it.

**What each measurement contains**

Let U(z) be the potential energy of an electron, averaged over planes parallel to the interface. Call silicon A and the oxide B, with B on the right. In each solid, far from any boundary, U repeats from cell to cell about a mean value. I assume laterally uniform surfaces and no macroscopic field; fields are restored later. Define

e = conduction-band edge minus the mean of U in the same solid,
D = vacuum level just outside the surface minus the mean of U inside,
Δ = mean of U in B minus mean of U in A, in the joined solid.

The quantity e belongs to the bulk. D belongs to a particular surface, and Δ to the interface.

The affinity χ is the vacuum level minus the conduction edge. Measured from the mean of U, the vacuum level lies at D and the edge at e, so

χ_A = D_A − e_A, χ_B = D_B − e_B.

In the junction, put the mean of U in A at zero. The two edges are then at e_A and Δ + e_B, and the barrier is

φ = e_B − e_A + Δ.

The affinity difference is

χ_A − χ_B = (D_A − D_B) + (e_B − e_A).

Subtracting it from φ removes the bulk term e_B − e_A, which occurs in both:

M = φ − (χ_A − χ_B) = Δ − (D_A − D_B).

The author has found M = 0. This means Δ = D_A − D_B: the interface step equals the difference of two surface steps. It would mean Δ = 0 only if the two surface steps were equal, and neither measurement shows that.

**What M = 0 does establish**

The match does carry information, which follows from the charge density. Let ρ be the total charge density in elementary charges per volume, polarization charge included. The electrostatic potential obeys Poisson's equation, and the electron's negative charge reverses the sign, so with U in eV

U″ = Kρ, K = e/ε₀ = 18.1 eV nm,

where this e is the elementary charge. For a neutral body with no field outside, let W be the vacuum level on its right minus that on its left. Integration by parts gives

W = ∫U′ dz = [zU′] − ∫zU″ dz = −K∫zρ dz.

The bracket vanishes because U′ = 0 in the vacuum on both sides. Electrons displaced to the right make ∫zρ dz negative and raise U on the right, as they should.

Now follow the levels through three finite bodies. Let D_A° and D_B° refer to the outer faces, which stay the same when the solids are joined. From left to right,

joined solid: W_AB = −D_A° + Δ + D_B°,
A alone: W_A = −D_A° + D_A,
B alone: W_B = −D_B + D_B°.

Subtracting the last two from the first cancels the outer faces:

W_AB − W_A − W_B = Δ − D_A + D_B = M.

Replacing each W by its integral gives

M = −K∫z(ρ_AB − ρ_A − ρ_B) dz.

Thus M measures the net dipole of the charge rearranged when these two surfaces are replaced by this interface. A zero value says that the first moment of the rearrangement vanishes. It does not say that the rearrangement itself vanishes, since opposite dipoles can cancel. Nor does it refer to any surfaces other than those on which the affinities were measured.

**A junction with no bonding charge and a large step**

Take each solid to be a row of neutral planar blocks with spacing a. A block has a positive core of charge q per area, spread as a Gaussian of width s_c, and an equal negative charge of larger width s_e. Being neutral and symmetric, a single block produces a potential energy U_b that vanishes on both sides. Two integrations by parts, with vanishing boundary terms, give

∫U_b dz = ½∫z²U_b″ dz = ½K∫z²ρ_b dz = ½Kq(s_c² − s_e²).

Deep inside the row, one cell collects the potentials of all the blocks. Their contributions to that cell add up to one complete integral of U_b. The mean of U is this integral divided by a, and the vacuum is at zero, so the surface step is

D0 = Kq(s_e² − s_c²)/(2a).

It is positive when the electrons spread farther than the cores, although no double layer has been added to the surface.

For A, q = 22 e/nm², a = 0.30 nm, s_e = 0.08 nm and s_c = 0.03 nm:

D0_A = 18.1 × 22 × (0.0064 − 0.0009)/0.60 = 3.65 eV.

For B, q = 9 e/nm², a = 0.36 nm, s_e = 0.07 nm and s_c = 0.03 nm:

D0_B = 18.1 × 9 × (0.0049 − 0.0009)/0.72 = 0.905 eV.

The computed bulk edges are e_A = −0.37 eV and e_B = −0.06 eV. They give the affinities 4.02 and 0.97 eV of the argument under review.

Place the two rows side by side and let no charge move. Each interior keeps its mean relative to the common vacuum level, −D0_A or −D0_B. Hence

Δ = D0_A − D0_B = 2.74 eV,
φ = −0.06 + 0.37 + 2.74 = 3.05 eV.

The affinity rule holds, M is zero, and the mean potential energy still rises by 2.74 eV across the interface. The author's first conclusion fails here.

**A junction with bonding charge and the same agreement**

Now add double layers. Let s_A and s_B be extra outward steps at the free surfaces, caused for example by a surface treatment, and let t be an extra step from A to B at the interface. Then

D_A = D0_A + s_A, D_B = D0_B + s_B, Δ = D0_A − D0_B + t,

and substitution into M gives

M = t − (s_A − s_B).

Choose s_A = 0.40 eV, s_B = −0.10 eV and t = 0.50 eV. The affinities become 4.42 and 0.87 eV, with difference 3.55 eV, and the barrier is also 3.55 eV. The agreement is as good as before, although the interface now holds an added double layer of 0.50 eV. This step alone does not prove that charge moved: if the two surface layers simply stayed in place, they would also give t = s_A − s_B. In the model they do not stay. The surface layers, centred 0.10 nm outside each solid, are removed on joining, and a different layer, of sheet charge 0.50/(18.1 × 0.10) = 0.28 e/nm², is placed on the interface plane. The rearranged charge is then nonzero while its first moment vanishes, and the energies cannot tell this junction from the one in which nothing moved. The author's second conclusion fails here.

Three further combinations separate the roles of surface and interface:

- Keep the treated surfaces but remove the interface layer. The barrier is 3.05 eV, the affinity difference remains 3.55 eV, and M = −0.50 eV. Compared with the first junction, the interface is unchanged; the disagreement comes from the free surfaces.
- Restore the plain surfaces and keep the interface layer. The barrier is 3.55 eV, the affinity difference is 3.05 eV, and M = +0.50 eV.
- Keep the plain surfaces and choose t = −2.74 eV, so that Δ = 0. The barrier falls to 0.31 eV and M = −2.74 eV. Here a vanishing mean-potential step produces a large violation of the affinity rule.

In all five cases, M obtained from the energies was tested against the dipole integral of the rearranged charge. The two agree at the printed precision of 0.001 eV.

**"Zero interface dipole" needs a reference**

The value of Δ also depends on the level chosen to represent each bulk. Suppose one uses a level lying r above the mean of U, with r fixed by the bulk crystal. Then

D′ = D − r, Δ′ = Δ + r_B − r_A.

The combination that enters M is unchanged:

Δ′ − (D_A′ − D_B′) = Δ + r_B − r_A − D_A + r_A + D_B − r_B = M.

For the first junction, the mean of U gives a step of 2.74 eV, while U on the planes midway between atoms gives 0.71 eV. It is the same junction and the same charge density. A claim that the interface dipole is zero therefore has no definite content until the reference is named. If the reference is the pair of measured free surfaces, M = 0 does mean zero dipole, but that statement is about a difference between interface and surfaces.

**Reading the photoemission threshold**

Internal photoemission tests whether an electron excited in silicon can enter the oxide. Below the oxide edge its wave decays in the oxide; above the edge the oxide has propagating states. If silicon has states at the same energy that couple to them, as assumed here for the real junction, the onset locates φ, in which the free surfaces play no part.

The model shows only the oxide side of this argument. In the first junction, eigenstates between 0.05 and 0.5 eV below the oxide edge have less than 10⁻²³ of their weight in the far half of B. Those equally far above the edge have about half their weight there, or more. The latter are confined to B, because the model's A has a gap there. At its zone boundary the kinetic energy is 4.18 eV and the first Fourier component of U is −1.74 eV, so two plane waves put the gap at about 2.4 to 5.9 eV above the mean of U in A. Further plane waves lower its bottom to 2.3 eV. The oxide edge, at 2.68 eV, lies inside this gap. The states found below the oxide edge therefore all lie more than 0.3 eV below it, and their tiny share says nothing about energies closer to the edge. The model therefore does not simulate the transfer itself. If the electron starts at the silicon valence edge, the zero-field threshold is the gap plus the barrier, 1.12 + 3.05 = 4.17 eV.

A measurement uses a field, and the field must be removed before M is formed. Let F be the force on the electron in the oxide, 0.1 eV/nm at 1 MV/cm, and let x be the distance from silicon. With k = K/(4π) = 1.44 eV nm, optical permittivity ε = 2.1 and silicon permittivity 11.7, the image and field energies are

V(x) = −λk/(4εx) − Fx, λ = (11.7 − 2.1)/(11.7 + 2.1) = 0.70.

Setting V′ = 0 gives x = ½√[λk/(εF)] = 1.09 nm. At that point the two terms are equal, and the barrier top is lowered by √(λkF/ε) = 0.22 eV.

Other shifts are smaller at this field. With a static oxide permittivity of 3.9 and no fixed or trapped charge at the interface, the silicon bands bend by at most (3.9/11.7) × 0.1 × 2 = 0.07 eV over a rough escape depth of 2 nm, because charge in the silicon weakens the field away from the interface. For an electron at energy δ below the top of a triangular barrier, the tunnelling exponent is

2∫√[2m(δ − Fx)]/ħ dx = 4√(2m) δ^(3/2)/(3ħF),

with x running from 0 to δ/F. With an oxide mass of 0.42 electron masses it equals one at δ = 0.08 eV. The image force rounds the top and makes the barrier wider at a given δ; for the potential V(x) above, the exponent equals one already at δ = 0.03 eV. The thermal energy at 300 K is 0.03 eV. An uncorrected threshold can thus create or hide a mismatch of some tenths of an eV.

**The model beside real Si/SiO₂**

The affinities, near 4 and 1 eV, and the barrier, near 3 eV, are in the rough range of the real system because the parameters were chosen to put them there. The block charges and widths are not measured properties of silicon or SiO₂. The added electron moves in one dimension with the free mass, and exchange, correlation and atomic relaxation are left out. The 2.74 eV step is therefore a counterexample, not an estimate of the real interface step. Of the model's assumptions, a biased device plainly breaks that of zero field; at 1 MV/cm the image effect alone moves the barrier by 0.22 eV.

The identity for M also requires the same bulk solids in both experiments. If strain or composition changes the bulk edges of the joined solids by δe_A and δe_B, then

M = Δ − (D_A − D_B) + δe_B − δe_A,

and a match may be a cancellation between bulk and dipole terms.

**What the author may claim**

Suppose the field correction is sound, the bulk solids are unchanged, and M is zero within 0.1 eV. The supported statement is that joining these particular surfaces produced a net dipole step smaller than about 0.1 eV. For charge separated by 0.10 nm, a step of that size corresponds to

0.1/(18.1 × 0.10) = 0.055 e/nm² = 5.5 × 10¹² e/cm².

This is total charge, polarization included. A bare transfer screened by a medium of permittivity ε could be ε times larger, about 2 × 10¹³ e/cm² for ε = 3.9. A transfer of this size over that distance would go unnoticed, and larger transfers could cancel one another. The statement about a missing interface step should be withdrawn, or restated with its reference. The numerical output below lists the five cases in full.

Table of computed values

```
MODEL SOLIDS (round parameters, rough Si/SiO2 regime)
A: spacing 0.30 nm, block charge 22 e/nm^2, core width 0.03 nm, electron width 0.08 nm
A: bulk edge e = -0.370 eV, plain surface step D0 = 3.649 eV
B: spacing 0.36 nm, block charge 9 e/nm^2, core width 0.03 nm, electron width 0.07 nm
B: bulk edge e = -0.063 eV, plain surface step D0 = 0.905 eV
Cells per solid 40; double-layer separation 0.10 nm
CASE 1 plain surfaces, superposed blocks
  added steps: s_A 0.000, s_B 0.000, t 0.000 eV
  chi_A 4.020, chi_B 0.968, difference 3.052 eV
  barrier 3.052, barrier minus difference 0.000 eV
  Delta from means 2.744, from between-atom planes 0.714 eV
  dipole step of charge moved on joining 0.000 eV
CASE 2 treated surfaces, matching interface layer
  added steps: s_A 0.400, s_B -0.100, t 0.500 eV
  chi_A 4.420, chi_B 0.868, difference 3.552 eV
  barrier 3.552, barrier minus difference 0.000 eV
  Delta from means 3.244, from between-atom planes 1.214 eV
  dipole step of charge moved on joining 0.000 eV
CASE 3 treated surfaces, no interface layer
  added steps: s_A 0.400, s_B -0.100, t 0.000 eV
  chi_A 4.420, chi_B 0.868, difference 3.552 eV
  barrier 3.052, barrier minus difference -0.500 eV
  Delta from means 2.744, from between-atom planes 0.714 eV
  dipole step of charge moved on joining -0.500 eV
CASE 4 plain surfaces, interface layer
  added steps: s_A 0.000, s_B 0.000, t 0.500 eV
  chi_A 4.020, chi_B 0.968, difference 3.052 eV
  barrier 3.552, barrier minus difference 0.500 eV
  Delta from means 3.244, from between-atom planes 1.214 eV
  dipole step of charge moved on joining 0.500 eV
CASE 5 plain surfaces, Delta made zero
  added steps: s_A 0.000, s_B 0.000, t -2.744 eV
  chi_A 4.020, chi_B 0.968, difference 3.052 eV
  barrier 0.307, barrier minus difference -2.744 eV
  Delta from means 0.000, from between-atom planes -2.030 eV
  dipole step of charge moved on joining -2.744 eV
ENTRY INTO B, case 1: share of a state in the far half of B
  largest share, 0.05 to 0.5 eV below edge: 2.3e-24
  smallest share, 0.05 to 0.5 eV above edge: 0.50
PHOTOEMISSION AND NEGLECTED EFFECTS (rough material values)
  gap 1.12 eV; zero-field valence threshold, case 1: 4.17 eV
  oxide field 1.0 MV/cm; temperature 300 K
  relative permittivity: Si 11.7, oxide static 3.9, optical 2.1
  image lowering 0.218 eV, barrier top at 1.09 nm
  silicon band bending over 2.0 nm: 0.067 eV
  tunnelling depth for WKB factor 1/e: 0.080 eV (oxide mass 0.42 m_e)
  surface filling if all charge is mobile: 0.014 eV
  its sheet density 2.16e+12 cm^-2, in-plane mass 0.19 m_e, valleys 2
  thermal energy 0.026 eV
  0.1 eV step at 0.10 nm separation: 0.0553 e/nm^2 = 5.53e+12 e/cm^2
```
